# Scattering of a Two-Dimensional Electron Gas by Charged Dislocation Lines: a program that tests the result

```python
"""
Result under test: momentum-relaxation rate of a two-dimensional electron gas
scattered by charged lines normal to its plane, in Born order, screened:
  1/tau = N m e^2 lam^2 I(s) / (4 pi hbar^3 eps^2 kF^4),  s = qTF/(2 kF)
  I(s)  = integral_0^1 du / ((u+s)^2 sqrt(1-u^2))
N: lines per area; m: effective mass; lam = f e/c: charge per length;
f: occupancy; c: site spacing; eps: permittivity; kF: Fermi wavenumber;
qTF = m e^2/(2 pi eps hbar^2): screening wavenumber.
Working units: eV, nm, s; the closed formula is evaluated in SI units.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, trapezoid
from scipy.linalg import solve_banded
from scipy.special import struve, y0, jv, yv

# ---------- chosen parameters ----------
mass_rel, eps_rel = 0.2, 9.0
density = 0.1            # electrons per nm^2
line_density = 1e-4      # lines per nm^2
spacing, occupancy = 0.5, 0.1
temperature = 300.0
top_length, bottom_length = 20.0, 1000.0   # nm of line above, below the sheet
gap = 3.4                                 # eV, rough
deformation, burgers, poisson = 8.0, 0.32, 0.3   # eV, nm, 1: rough
channel_mobility = 2000.0                 # cm^2/Vs, rough

# ---------- derived quantities ----------
e, hbar, eps0 = const.e, const.hbar, const.epsilon_0
mass = mass_rel * const.m_e
hbar_ev = hbar / e
h2m = hbar**2 / mass / e * 1e18           # hbar^2/m in eV nm^2
e2_eps = e / (eps0 * eps_rel) * 1e9       # e^2/eps in eV nm
dos = 1 / (np.pi * h2m)                   # states per eV nm^2
q_tf = e2_eps / (2 * np.pi * h2m)
k_f = np.sqrt(2 * np.pi * density)
e_f = h2m * k_f**2 / 2
s_main = q_tf / (2 * k_f)


def closed_integral(s):
    if abs(s - 1) < 1e-5:
        return 2 / 3
    if s < 1:
        return 1/(s*(1-s*s)) - s*np.arccosh(1/s)/(1-s*s)**1.5
    return s*np.arccos(1/s)/(s*s-1)**1.5 - 1/(s*(s*s-1))


def formula_rate(n_nm2, occ=occupancy):
    """Closed formula in SI units, result in 1/s."""
    k = np.sqrt(2 * np.pi * n_nm2 * 1e18)
    eps = eps0 * eps_rel
    lam = occ * e / (spacing * 1e-9)
    q_screen = mass * e**2 / (2 * np.pi * eps * hbar**2)
    return (line_density*1e18 * mass * e**2 * lam**2
            * closed_integral(q_screen/(2*k))
            / (4*np.pi*hbar**3*eps**2*k**4))


def mobility(rate):
    return e / (mass * rate) * 1e4        # cm^2/Vs


nodes, weights = np.polynomial.legendre.leggauss(500)
theta = np.pi * (nodes + 1) / 2
w_theta = np.pi * weights / 2


def golden_rate(k, potential):
    """Golden-rule angular integral with weight 1-cos(theta), in 1/s."""
    q = 2 * k * np.sin(theta / 2)
    total = np.sum(w_theta * potential(q)**2 * (1 - np.cos(theta)))
    return line_density * total / (np.pi * hbar_ev * h2m)


def line_potential(q, screen=1.0, bare=1.0):
    return e2_eps*occupancy/spacing * bare / (q*(q + q_tf*screen))


# ---------- test: angular integral and its closed form ----------
for s in (0.05, 0.2, s_main, 1.0, 3.0, 20.0):
    direct = quad(lambda a: 1/(np.sin(a)+s)**2, 0, np.pi/2,
                  epsabs=1e-12, epsrel=1e-10)[0]
    assert abs(closed_integral(s)/direct - 1) < 1e-6
assert abs(closed_integral(1e-4)*1e-4 - 1) < 1e-3
assert abs(closed_integral(1e3)*1e6/(np.pi/2) - 1) < 5e-3
rate_main = formula_rate(density)
rate_direct = golden_rate(k_f, line_potential)
assert abs(rate_main/rate_direct - 1) < 1e-6


# ---------- test: Poisson equation with a responding sheet ----------
def poisson_at_sheet(q, top=None, sheet=1.0):
    """Finite differences in z; line charge/eps = 1; returns phi(z=0)."""
    step, half = 0.01, 5000
    z = step * np.arange(-half, half + 1)
    source = np.ones(len(z))
    if top is not None:
        source[z > top + step/2] = 0
        source[np.argmin(abs(z - top))] = 0.5
    band = np.zeros((3, len(z)))
    band[0, 1:] = 1/step**2
    band[2, :-1] = 1/step**2
    band[1] = -2/step**2 - q*q
    band[0, 1] = band[2, -2] = 2/step**2   # zero slope at both ends
    band[1, half] -= sheet * e2_eps * dos / step
    return solve_banded((1, 1), band, -source)[half]


for q in (0.4, 1.1):
    assert abs(poisson_at_sheet(q, sheet=0.0)*q*q - 1) < 1e-3
    assert abs(poisson_at_sheet(q)*q*(q+q_tf) - 1) < 1e-3
    cut = (2 - np.exp(-3*q)) / 2
    assert abs(poisson_at_sheet(q, top=3.0)*q*(q+q_tf)/cut - 1) < 1e-3


# ---------- test: static polarizability of the electron gas ----------
def polarizability_sum(q):
    """Sum over occupied states, in units of dos; q in units of kF."""
    def f(a):
        x = np.cos(a)
        return np.log(abs((q + 2*x)/(q - 2*x))) * np.cos(a)
    if q < 2:
        edge = np.arccos(q/2)
        val = quad(f, 0, edge, limit=200)[0]
        val += quad(f, edge, np.pi/2, limit=200)[0]
    else:
        val = quad(f, 0, np.pi/2, limit=200)[0]
    return 2 * val / (np.pi * q)


for q in (0.5, 1.2, 1.8):
    assert abs(polarizability_sum(q) - 1) < 1e-4
assert abs(polarizability_sum(3.0) - (1 - np.sqrt(1 - 4/9))) < 1e-4


# ---------- real-space potential ----------
def unit_potential(r):
    """Screened energy in eV for occupancy 1 (repulsive)."""
    return e2_eps/(4*spacing) * (struve(0, q_tf*r) - y0(q_tf*r))


for r in (0.3, 1.5, 8.0):
    direct = quad(lambda t: np.exp(-q_tf*t)/np.hypot(t, r), 0, np.inf)[0]
    direct *= e2_eps/(2*np.pi*spacing)
    assert abs(unit_potential(r)/direct - 1) < 1e-6
tail_ratio = unit_potential(100.0)*2*np.pi*spacing*q_tf*100.0/e2_eps
assert abs(tail_ratio - 1) < 1e-3


# ---------- phase shifts from the radial Schroedinger equation ----------
def phase_shift_rates(occs, k, top_order=60):
    occs = np.array(occs, float)
    r_min, r_max, h = 1e-3, 300.0, 3e-4
    r = r_min*np.exp(h*np.arange(int(np.log(r_max/r_min)/h) + 1))
    ramp = np.clip((r - 150)/(290 - 150), 0, 1)
    smooth = np.cos(np.pi*ramp/2)**2       # gentle end of the 1/r tail
    ru = r*r*2*unit_potential(r)*smooth/h2m
    rk = r*r*k*k
    order = np.arange(top_order + 1)
    sq = (order**2)[None, :].astype(float)
    col = occs[:, None]

    def g(i):
        return rk[i] - ru[i]*col - sq

    h12 = h*h/12
    y = np.ones((len(occs), len(order)))
    f_old = (1 + h12*g(0))*y
    y = y*np.exp(order*h)[None, :]
    gi = g(1)
    f_now = (1 + h12*gi)*y
    last = len(r) - 1
    back = last - 15
    y_back = None
    for i in range(2, last + 1):
        f_new = 2*f_now - f_old - h*h*gi*y
        f_old, f_now = f_now, f_new
        gi = g(i)
        y = f_now/(1 + h12*gi)
        if i == back:
            y_back = y.copy()
        if i % 200 == 0 and i < back - 1:
            size = np.maximum(abs(f_now), abs(f_old))
            f_now, f_old, y = f_now/size, f_old/size, y/size
    ratio = y/y_back
    j1, j2 = jv(order, k*r[last]), jv(order, k*r[back])
    n1, n2 = yv(order, k*r[last]), yv(order, k*r[back])
    delta = np.arctan2(ratio*j2 - j1, ratio*n2 - n1)
    terms = np.sin(delta[:, :-1] - delta[:, 1:])**2
    eta = e2_eps*occs/(2*np.pi*spacing*q_tf*h2m*k)
    velocity = h2m*k/hbar_ev
    out = []
    for cut in (40, top_order):
        total = terms[:, :cut].sum(axis=1) + eta**2/cut
        out.append(line_density*velocity*4/k*total)
    return out[0], out[1], eta


occ_list = [0.01, -0.01, 0.1, 0.3, 1.0]
rates_40, rates_60, eta_list = phase_shift_rates(occ_list, k_f)
assert np.all(abs(rates_40/rates_60 - 1) < 0.02)
born_list = np.array([formula_rate(density, f) for f in occ_list])
weak_ratio = (rates_60[0] + rates_60[1])/(2*born_list[0])
assert abs(weak_ratio - 1) < 0.01   # finite radius and order cut: below 1 %

# ---------- divergences and density exponents ----------
u_min = 1e-6
small_angle = quad(lambda t: np.exp(-t)/((np.exp(t)+s_main)**2
                   * np.sqrt(1-np.exp(2*t))), np.log(u_min), np.log(0.5),
                   limit=400)[0]
assert abs(small_angle*u_min*s_main**2 - 1) < 1e-3


def exponent(n):
    d = 1e-3
    return -np.log(formula_rate(n*(1+d))/formula_rate(n*(1-d))) \
        / np.log((1+d)/(1-d))


assert abs(exponent(1e7) - 1.5) < 0.01
assert abs(exponent(1e-7) - 1.0) < 0.01

# ---------- neglected effects ----------
b_fh = (33*e2_eps*density/(8*h2m))**(1/3)


def thickness_factor(q):
    x = q/b_fh
    return (8 + 9*x + 3*x*x)/(8*(1 + x)**3)


z = np.linspace(0, 28/b_fh, 1401)
prob = b_fh**3/2*z*z*np.exp(-b_fh*z)
dz = z[1] - z[0]
kernel = np.exp(-k_f*abs(z[:, None] - z[None, :]))
assert abs(prob@kernel@prob*dz*dz/thickness_factor(k_f) - 1) < 1e-3


def exchange_factor(q):
    return 1 - q/(2*np.sqrt(q*q + k_f*k_f))


def end_factor(q):
    return (2 - np.exp(-q*top_length) - np.exp(-q*bottom_length))/2


rate_thick = golden_rate(
    k_f, lambda q: line_potential(q, thickness_factor(q)))
rate_exch = golden_rate(
    k_f, lambda q: line_potential(q, exchange_factor(q)))
rate_end = golden_rate(
    k_f, lambda q: line_potential(q, 1.0, end_factor(q)))
rate_joint = golden_rate(k_f, lambda q: line_potential(
    q, thickness_factor(q)*exchange_factor(q), end_factor(q)))
heavier = 1 + 2*e_f/gap
rate_mass = heavier*golden_rate(k_f, lambda q: line_potential(q, heavier))

# core in which a response held constant above 2 kF would remove more
# electrons than exist; the full linear response removes at most about 71 %
r_grid = np.geomspace(1e-5, 50, 20001)
v_grid = occupancy*unit_potential(r_grid)
core_radius = r_grid[v_grid > e_f][-1]
excess = trapezoid(dos*np.maximum(v_grid - e_f, 0)*2*np.pi*r_grid, r_grid)
rate_core = golden_rate(k_f, lambda q: line_potential(q)
                        + excess*e2_eps/(2*(q + q_tf)))

# strain of edge dislocations, random orientation: mean of sin^2 is 1/2
strain = deformation*burgers*(1 - 2*poisson)/(1 - poisson)
rate_strain = golden_rate(k_f, lambda q: strain/np.sqrt(2)/(q + q_tf))


def thermal_rate(temp):
    """1/<tau> with thermal occupation and thermal static screening."""
    kt = const.k*temp/e
    mu = e_f + kt*np.log1p(-np.exp(-e_f/kt))
    levels = np.linspace(max(1e-7, mu - 20*kt), mu + 20*kt, 2001)
    wt = 1/(4*kt*np.cosh((levels - mu)/(2*kt))**2)
    k_lev = np.sqrt(2*levels/h2m)
    energy = np.linspace(max(1e-4, mu - 15*kt), mu + 15*kt, 400)
    q_grid = np.linspace(1e-4, 2*np.sqrt(2*energy[-1]/h2m), 800)
    pol = np.array([trapezoid(wt*(1 - np.sqrt(np.maximum(
        0, 1 - (2*k_lev/q)**2))), levels) for q in q_grid])
    assert abs(pol[0] - (1 - np.exp(-e_f/kt))) < 2e-3
    tau = np.array([1/golden_rate(np.sqrt(2*en/h2m), lambda q:
                    line_potential(q, np.interp(q, q_grid, pol)))
                    for en in energy])
    we = energy/(4*kt*np.cosh((energy - mu)/(2*kt))**2)
    return trapezoid(we, energy)/trapezoid(we*tau, energy)


assert abs(thermal_rate(5.0)/rate_main - 1) < 0.02
rate_hot = thermal_rate(temperature)

# ---------- printed numbers ----------
mu_main = mobility(rate_main)
print(f"effective mass           {mass_rel:.2f} m_e")
print(f"relative permittivity    {eps_rel:.1f}")
print(f"electron density         {density*1e14:.1e} cm^-2")
print(f"line density             {line_density*1e14:.1e} cm^-2")
print(f"site spacing             {spacing:.2f} nm")
print(f"occupancy f              {occupancy:.2f}")
print(f"Fermi wavenumber         {k_f:.4f} nm^-1")
print(f"Fermi energy             {e_f:.4f} eV")
print(f"screening wavenumber     {q_tf:.4f} nm^-1")
print(f"s = qTF/(2kF)            {s_main:.4f}")
print(f"I(s)                     {closed_integral(s_main):.4f}")
print(f"e*lambda/eps             {e2_eps*occupancy/spacing:.4f} eV")
print(f"relaxation rate          {rate_main:.4e} s^-1")
print(f"relaxation time          {1e12/rate_main:.2f} ps")
print(f"mobility, lines only     {mu_main:.4e} cm^2/Vs")
print(f"mean free path           {h2m*k_f/hbar_ev/rate_main:.0f} nm")
print(f"mean line spacing        {line_density**-0.5:.0f} nm")
print(f"density exponent of mobility  {exponent(density):.3f}")
print(f"weak-coupling phase-shift/Born ratio {weak_ratio:.4f}")
for i in (2, 3, 4):
    print(f"f={occ_list[i]:.1f}: tail coupling eta {eta_list[i]:.3f}")
    print(f"  Born mobility          {mobility(born_list[i]):.3e} cm^2/Vs")
    print(f"  phase-shift/Born rate  {rates_60[i]/born_list[i]:.3f}")
print("neglected effects, rate relative to the simple formula:")
print(f"  layer thickness        {rate_thick/rate_main:.3f}")
print(f"  mean layer depth       {3/b_fh:.2f} nm")
print(f"  exchange in screening  {rate_exch/rate_main:.3f}")
print(f"  line ends              {rate_end/rate_main:.3f}")
print(f"  length above, below    {top_length:.0f}, {bottom_length:.0f} nm")
print(f"  these three together   {rate_joint/rate_main:.3f}")
print(f"  nonparabolic mass      {rate_mass/rate_main:.3f}")
print(f"  band gap used (rough)  {gap:.1f} eV")
print(f"  depleted core (constant response) {rate_core/rate_main:.3f}")
print(f"  core radius            {core_radius:.3f} nm")
print(f"  excess removed (constant response) {excess:.4f} electrons")
print(f"  temperature {temperature:.0f} K      {rate_hot/rate_main:.3f}")
print(f"  edge strain, separate  {rate_strain/rate_main:.3f}")
print(f"  deformation potential (rough) {deformation:.1f} eV")
print(f"  Burgers length (rough) {burgers:.2f} nm")
print(f"  Poisson ratio (rough)  {poisson:.2f}")
print(f"strain-limited mobility  {mobility(rate_strain):.3e} cm^2/Vs")
print(f"rough channel mobility   {channel_mobility:.0f} cm^2/Vs")
print(f"line-charge share, thin-sheet Born {100*channel_mobility/mu_main:.2f} %")
print("finished without a failed check")
```

It prints:

```
effective mass           0.20 m_e
relative permittivity    9.0
electron density         1.0e+13 cm^-2
line density             1.0e+10 cm^-2
site spacing             0.50 nm
occupancy f              0.10
Fermi wavenumber         0.7927 nm^-1
Fermi energy             0.1197 eV
screening wavenumber     0.8399 nm^-1
s = qTF/(2kF)            0.5298
I(s)                     1.5391
e*lambda/eps             0.4021 eV
relaxation rate          2.0003e+10 s^-1
relaxation time          49.99 ps
mobility, lines only     4.3964e+05 cm^2/Vs
mean free path           22938 nm
mean line spacing        100 nm
density exponent of mobility  1.380
weak-coupling phase-shift/Born ratio 1.0017
f=0.1: tail coupling eta 0.252
  Born mobility          4.396e+05 cm^2/Vs
  phase-shift/Born rate  1.225
f=0.3: tail coupling eta 0.757
  Born mobility          4.885e+04 cm^2/Vs
  phase-shift/Born rate  1.194
f=1.0: tail coupling eta 2.523
  Born mobility          4.396e+03 cm^2/Vs
  phase-shift/Born rate  0.451
neglected effects, rate relative to the simple formula:
  layer thickness        1.712
  mean layer depth       2.31 nm
  exchange in screening  1.349
  line ends              0.942
  length above, below    20, 1000 nm
  these three together   2.006
  nonparabolic mass      0.983
  band gap used (rough)  3.4 eV
  depleted core (constant response) 1.015
  core radius            0.246 nm
  excess removed (constant response) 0.0045 electrons
  temperature 300 K      0.857
  edge strain, separate  4.774
  deformation potential (rough) 8.0 eV
  Burgers length (rough) 0.32 nm
  Poisson ratio (rough)  0.30
strain-limited mobility  9.209e+04 cm^2/Vs
rough channel mobility   2000 cm^2/Vs
line-charge share, thin-sheet Born 0.45 %
finished without a failed check
```
